# Bending of a wire by a thin misfitting shell on one side, part 2

A crystal shell deposited on one side of an upright semiconductor wire has a lattice misfit with the core and bends the wire. The problem is to find the curvature $\kappa$, far from the ends and with a coherent interface.

The axis $z$ runs along the wire; $x$ and $y$ lie in the section, whose area element is $dA$. Strains are small and measured from the unstrained core lattice. The axial misfit strain $\varepsilon^*$ is $f$ in the shell and zero in the core. The strain at the origin is $\varepsilon_0$. For $\kappa>0$ the shell lies on the convex side, and the radius of curvature is $1/\kappa$. Tensile stress is positive. Lengths are in nm and moduli in GPa unless stated.

With Young's modulus $E$, Poisson ratio $\nu$ and in-plane trace $\Sigma=\sigma_{xx}+\sigma_{yy}$, the axial stress is

$$
\sigma_{zz}=E(\varepsilon_{zz}-\varepsilon^*)+\nu\Sigma .
$$

Equilibrium with free sides gives, for any elastic constants,

$$
\int\Sigma\,dA=0,\qquad \int x\,\Sigma\,dA=0,\qquad \int y\,\Sigma\,dA=0 .
$$

The free end requires zero axial force and zero bending moments. For uniform $\nu$, with $x_c=\int Ex\,dA/\int E\,dA$, the general formula (the "section rule" of the numerical output) is

$$
\boxed{\;\kappa=\frac{\int E\,\varepsilon^*(x-x_c)\,dA}{\int E\,(x-x_c)^2\,dA}\;}
$$

It also holds for a cubic $[111]$ wire, with $E$ and $\nu$ those for axial stress along $[111]$, if this $\nu$ is uniform.

The finite-element (FEM) calculation minimises the elastic energy of the section, with in-plane displacement, warping, stretch, both curvatures and twist free. Its first test had a core of radius 40 nm, a shell extending 2 nm along $x$ on one side, moduli of 140 GPa (core) and 100 GPa (shell), $\nu=0.3$ and $f=0.02$. The cubic test used core stiffnesses $C_{11}=119$, $C_{12}=54$ and $C_{44}=60$ GPa, and shell stiffnesses 0.9 times as large.

## Thin shells, deposition from one side, and a numerical case

The notation is that of the first half: $x$ points from the core centroid to the shell, $f$ is the misfit of the shell, $\varepsilon_{zz}=\varepsilon_0+\kappa x$ is the axial strain, and $\Sigma=\sigma_{xx}+\sigma_{yy}$ is the in-plane trace. Three results are needed. The axial stress is $\sigma_{zz}=E(\varepsilon_{zz}-\varepsilon^*)+\nu\Sigma$, the first moment $\int x\Sigma\,dA$ over the whole section is zero, and for uniform $\nu$ the curvature is the modulus-weighted first moment of misfit divided by the modulus-weighted second moment, both about the weighted centroid $x_c$. Subscripts $c$ and $s$ denote core and shell.

Let the shell have thickness $t(s)$ at arc length $s$ around the core, small compared with the core radius $R$. Its area element is $t\,ds$, and the quantity that describes its distribution is the first moment of thickness

$$
S=\oint t\,x\,ds .
$$

Let $A$ be the area of the core and $I=\int_{\rm core}x^2dA$ its second moment. To leading order in $t/R$ the core is strained little, by an amount of order $ft/R$, so the shell must give up its whole misfit. Its elastic strain is $-f$ both along the wire and around it, while the stress normal to the thin shell is negligible. Hooke's law for equal stresses $\sigma$ in two directions, $-f=(1-\nu_s)\sigma/E_s$, gives

$$
\sigma_{zz}=\sigma_{\rm hoop}=-M_sf,\qquad M=\frac{E}{1-\nu}.
$$

The axial stress of the shell has the moment $-M_sfS$. The moment of the core follows from its axial law. Since $\int_{\rm core}x\,dA=0$,

$$
\int_{\rm core}x\,\sigma_{zz}\,dA=E_c\kappa I+\nu_c\int_{\rm core}x\,\Sigma\,dA .
$$

In the shell $\Sigma$ is the hoop stress $-M_sf$, so its first moment there is $-M_sfS$. The total is zero, and the core must therefore hold $+M_sfS$. Physically, a shell compressed around a convex surface pulls that surface outwards and puts the core beneath it in tension. Setting the total bending moment to zero gives

$$
E_c\kappa I+\nu_cM_sfS-M_sfS=0,
$$

and therefore

$$
\boxed{\;\kappa=\frac{M_s}{M_c}\,\frac{f\,S}{I}\;}
$$

Here $fS$ is the first moment of the shell misfit about the wire centroid. For equal Poisson ratios $M_s/M_c=E_s/E_c$, as the general formula requires. The extra axial stress of the shell is real, but the Poisson response of the core to the hoop stress cancels its moment. For unequal ratios the curvature is $(1-\nu_c)/(1-\nu_s)$ times the value weighted with $E$.

Finite-element sections with a radius of 40 nm, a shell extent of 0.2 nm and moduli of 140 and 100 GPa test both statements. With $\nu=0.3$ throughout, the moment of the shell's axial stress is 1.416 times the value for a stress $-E_sf$, against $1/(1-\nu)=1.429$ in the thin limit. With $\nu_c=0.20$ and $\nu_s=0.35$, the curvature is 1.228 times the $E$-weighted value, against 1.231 from the ratio above. These sections approximate the circle by a 72-sided polygon; on a true circle the two computed ratios are 1.415 and 1.227.

The moment must be taken about the centroid. Moving the origin by $d$ would change $S$ by $-d\oint t\,ds$, which is the effect of a uniform axial force applied off centre. A shell of constant thickness all round a circular wire has $S=0$ and stretches the wire without bending it. For a flat strip of width $b$ and height $h$, coated on its top face with a film much thinner than either, $S=tbh/2$ and $I=bh^3/12$. The curvature is then $6(M_s/M_c)ft/h^2$, which is Stoney's relation.

The thickness profile depends on how the shell is made. Let the beam travel along $-x$, perpendicular to a wire that doesn't rotate, and let each atom stay where it lands. Every line of constant $y$ then receives the same length $t_0$ of deposit along $x$. The thickness normal to the surface is $t=t_0n_x$ on the lit side, where $n_x$ is the $x$ component of the outward normal. Since $n_x\,ds=dy$ there,

$$
S=t_0\int x_{\rm front}(y)\,dy .
$$

Let the core section be convex and unchanged by inversion through its centre. Its back surface is $x_{\rm back}(y)=-x_{\rm front}(-y)$, so $A=\int(x_{\rm front}-x_{\rm back})\,dy=2\int x_{\rm front}\,dy$ and

$$
S=\frac{t_0A}{2}.
$$

For a circle $A=\pi R^2$ and $I=\pi R^4/4$, which gives

$$
\kappa=2\,\frac{M_s}{M_c}\,\frac{f\,t_0}{R^2}.
$$

If the deposit instead covers the same half with uniform thickness $t$, then

$$
S=\int_{-\pi/2}^{\pi/2}t\,(R\cos\theta)\,R\,d\theta=2R^2t,\qquad
\kappa=\frac{8}{\pi}\,\frac{M_s}{M_c}\,\frac{f\,t}{R^2}.
$$

For the 0.2 nm shells with $\nu=0.3$, the finite-element curvature on the 72-sided polygon is 0.996 of the first formula and 0.995 of the second; on a true circle the ratios are 0.995 and 0.994.

The first correction in thickness can be found for the beam-deposited shell on a circular core with uniform $\nu$. Let $m=E_s/E_c$, $\tau=t_0/R$ and $X=\sqrt{R^2-y^2}$. At each $y$ the shell extends from $X$ to $X+t_0$. Its area is $A_s=2Rt_0$, and its moments are

$$
S_s=\int_{-R}^{R}\left(Xt_0+\frac{t_0^2}{2}\right)dy=\frac{\pi R^2t_0}{2}+Rt_0^2,
$$

$$
I_s=\int_{-R}^{R}X^2t_0\,dy+O(t_0^2)=\frac{4R^3t_0}{3}+O(t_0^2).
$$

The weighted centroid is $x_c=mS_s/(A+mA_s)\approx mt_0/2$. Divided by $E_c$, the numerator of the general formula is

$$
mf(S_s-x_cA_s)\approx mf\,\frac{\pi R^2t_0}{2}\left[1+\frac{2\tau}{\pi}-\frac{2m\tau}{\pi}\right].
$$

The second term in the bracket is the longer lever arm of the outer material, and the third is the shift of the centroid towards the shell. The denominator is

$$
I+mI_s-(A+mA_s)x_c^2\approx\frac{\pi R^4}{4}\left[1+\frac{16m\tau}{3\pi}\right],
$$

because the term in $x_c^2$ is of second order. The quotient is the thin result multiplied by

$$
1+\frac{\tau}{\pi}\left(2-2m-\frac{16m}{3}\right)=1+\frac{t_0}{R}\,\frac{6-22m}{3\pi}.
$$

For similar moduli the correction is negative, chiefly because the shell stiffens the section it has to bend.

The numerical case has the dimensions of a $[111]$ GaAs wire with an InGaAs shell on one side: $R=40$ nm, length $L=3$ µm, $t_0=2$ nm and $f=0.02$. The stiffnesses $(C_{11},C_{12},C_{44})$ are rough typical values, $(119,54,60)$ GPa for the core and $(108,51,54)$ GPa for the shell. A stress $\sigma$ along $[111]$ has all nine components equal to $\sigma/3$ in the cube axes. It produces normal strains $\sigma/[3(C_{11}+2C_{12})]$ and shear strains $\varepsilon_{ij}=\sigma/(6C_{44})$. The strain along $[111]$ is one normal strain plus twice one shear strain, so

$$
\frac1E=\frac13\left(\frac{1}{C_{11}+2C_{12}}+\frac{1}{C_{44}}\right).
$$

The volume strain is $\sigma/(C_{11}+2C_{12})$ and also $(1-2\nu)\sigma/E$, which gives

$$
\nu=\frac12\left(1-\frac{E}{C_{11}+2C_{12}}\right).
$$

For the core $E_c=142.4$ GPa and $\nu_c=0.186$. For the shell $E_s=128.9$ GPa and $\nu_s=0.193$. The biaxial moduli are 175 and 160 GPa, with a ratio of 0.913. The moments are $S=\pi(40)^2(2)/2=5027$ nm³ and $I=\pi(40)^4/4=2.011\times10^6$ nm⁴, so that

$$
\kappa=0.913\times\frac{0.02\times5027\ \text{nm}^3}{2.011\times10^6\ \text{nm}^4}
=4.56\times10^{-5}\ \text{nm}^{-1}.
$$

The radius of curvature is 21.9 µm. A wire held at its base forms an arc with tip angle $\kappa L=7.8^\circ$ and sideways deflection $(1-\cos\kappa L)/\kappa=205$ nm, directed away from the shell.

The finite-element section with the full cubic stiffnesses gives a radius of 23.6 µm, a tip angle of 7.3° and a deflection of 190 nm. Its curvature is 7.2 % below the thin value on the 72-sided polygon and 7.3 % below it on a true circle, and the first thickness correction, with $m=0.905$, is $-7.4$ %. The isotropic factor for unequal Poisson ratios is 1.008, while the finite elements give 1.006. In the thin limit the average hoop stress of the cubic shell is about $-2.8$ GPa rather than $-3.2$ GPa, which lowers the factor to 1.007; the finite thickness accounts for the rest. The isotropic estimate $-M_sf$ of the axial shell stress is $-3.2$ GPa; the cubic stiffnesses give about $-3.1$ GPa in the thin limit.

The wire may also be faceted. A hexagon of edge $a$ has half-height $h=\sqrt3a/2$ between flat sides and width $2(a-y/\sqrt3)$ at height $y$, so

$$
I_{\rm hex}=4\int_0^h y^2\left(a-\frac{y}{\sqrt3}\right)dy=\frac{5\sqrt3}{16}a^4,
$$

the same about every central axis by sixfold symmetry. At fixed area and $t_0$, $S$ is unchanged and the curvature is 0.8 % lower than for the circle. Migration of atoms matters more. If the same amount of material spreads evenly over the lit half, $\pi Rt=2Rt_0$, and the curvature changes by the factor $8/\pi^2$, a fall of 19 %.

Surface stress, if it is equal along the wire and around it, acts like a film whose force per unit length replaces $-M_sft$. Real facets need not meet this condition, so the following is an estimate. If it is larger by $g>0$ on the coated half than on the bare half, its moment opposes that of the misfit, and the ratio of their magnitudes is

$$
\frac{2R^2g}{M_sf\,\pi R^2t_0/2}=\frac{4g}{\pi M_sft_0}.
$$

An assumed $g=0.5$ N/m reduces the thin curvature by 10 %; a negative $g$ would increase it. A difference in thermal expansion of $4\times10^{-7}$ K⁻¹ over 400 K alters the misfit by 0.8 % of its value. One diameter is 2.7 % of the length, which indicates the extent of an end region. Nonlinear elasticity is expected to enter in proportion to $f$, with a prefactor that was not computed and may exceed one.

Bending also turns the wire relative to the beam. For perpendicular incidence, the flux on the tip falls by $1-\cos\kappa L$, or 0.9 % at the final angle. For a beam inclined at $\beta$ to the wire normal, a tilt $\phi$ in the plane of beam and wire changes the flux by the factor $\cos(\beta\pm\phi)/\cos\beta=\cos\phi\mp\tan\beta\sin\phi$. This is of first order in the tilt, so under oblique deposition the curvature can vary along the wire.

The shell must also remain coherent. In a planar film of thickness $h$, a misfit dislocation with Burgers vector $b$ becomes favourable when the work $M_sfhb\cos\lambda$ done by the film stress exceeds its line energy. Here $\lambda$ is the angle between the Burgers vector and the in-plane direction normal to the line. An isotropic estimate of the line energy is $Gb^2(1-\nu\cos^2\beta_d)[\ln(h/b)+1]/[4\pi(1-\nu)]$, with shear modulus $G$ and angle $\beta_d$ between line and Burgers vector. In an isotropic film $M_s=2G(1+\nu)/(1-\nu)$, so $G$ cancels and the balance reads

$$
h=\frac{b\,(1-\nu\cos^2\beta_d)}{8\pi f(1+\nu)\cos\lambda}\left[\ln\frac{h}{b}+1\right].
$$

For $b=0.4$ nm, $\nu=\nu_s$ and both angles 60°, as in a (001) film, its solution by iteration is 4.3 nm. The estimate is sensitive to $\nu$: the ratio $C_{12}/(C_{11}+C_{12})=0.32$ that belongs to a cube axis gives 3.5 nm. The side walls of a $[111]$ wire are less favourable. For the most effective slip on $\{111\}$ planes $\beta_d$ is still 60°, but $\cos\lambda$ rises to $1/\sqrt2$ on a $\{110\}$ wall and to $\sqrt{2/3}$ on a $\{112\}$ wall. The solution then falls to 2.6 nm and 2.05 nm, and for wall orientations between these it can be as low as 1.8 nm. The 2 nm shell is therefore at the planar limit: on the round wire the local thickness $t_0n_x$ exceeds this estimate by about 5 to 10 % at some wall orientations. Its coherence is an assumption of the example. The estimate ignores the curvature and compliance of the wire.

A misfit of 2 % corresponds to roughly 30 % indium. For a shell tens of nanometres thick on the same core, the full section formula is needed. At this misfit such a shell is far beyond the planar limit, so dislocations are energetically favourable by that estimate, and if they form, the misfit that remains must be used. If the thin shell considered here stays coherent, the distribution of the deposit and the surface stress are the largest uncertainties among the effects sized, at about 19 % and 10 %. The first figure assumes that migration stops at the edge of the lit half; the same deposit spread evenly over $\pm120^\circ$ would lower the curvature by 47 %. The values are collected in the numerical output below.

## Values computed for the example and the checks

```
TESTS
uniform nu, FEM/section rule - 1: -6.0e-15
in-plane trace, scaled first moment: 4.9e-15
in-plane trace, scaled integral: -6.4e-16
bending by transverse misfit / full: -3.4e-15
[111] cubic, FEM/section rule - 1: -1.1e-15
thin test shell thickness: 0.2 nm
flux shell, FEM/thin formula: 0.9961
uniform half shell, FEM/thin formula: 0.9949
shell axial moment / (E f) value, nu=0.3: 1.416
  biaxial expectation 1/(1-nu): 1.429
nu 0.20 core, 0.35 shell, FEM factor: 1.228
  expected (1-nu_c)/(1-nu_s): 1.231
EXAMPLE INPUTS (rough typical values)
radius 40 nm, length 3000 nm
peak shell thickness 2.0 nm, misfit 0.020
core  C11, C12, C44: 119, 54, 60 GPa
shell C11, C12, C44: 108, 51, 54 GPa
EXAMPLE RESULTS
core  E[111] 142.4 GPa, nu 0.1864, M 175.0 GPa
shell E[111] 128.9 GPa, nu 0.1932, M 159.7 GPa
modulus ratios: E 0.9051, M 0.9127
first moment of thickness S: 5026.5 nm^3
first moment of misfit f*S: 100.53 nm^3
second moment I: 2.0106e+06 nm^4
thin formula: kappa 0.04564 1/um, radius 21.91 um
  tip angle 7.84 deg, deflection 205.0 nm
full section: kappa 0.04241 1/um, radius 23.58 um
  tip angle 7.29 deg, deflection 190.6 nm
finite elements: kappa 0.04237 1/um, radius 23.60 um
  tip angle 7.28 deg, deflection 190.4 nm
shell stress -M f: -3.19 GPa
NEGLECTED EFFECTS (relative to thin curvature)
first thickness correction: -7.38 %
finite elements vs thin formula: -7.16 %
Poisson factor: formula 1.0084, FEM 1.0063
hexagon of equal area: -0.76 %
deposit spread evenly over half: -18.9 %
surface stress difference 0.5 N/m: 10.0 %
expansion difference 4.0e-07 1/K, 400 K: 0.80 %
end regions, diameter/length: 2.7 %
flux loss at tilted tip: 0.94 %
planar critical thickness (b = 0.4 nm): 4.28 nm
```
